# When the (110) planes of C11b MoSi2 become triangular nets: a numerical check

```python
"""
Result under test: in the C11b structure (body-centred tetragonal, edges a and c,
Mo at 0,0,0 and Si at 0,0,+z and 0,0,-z, all repeated at 1/2,1/2,1/2), the atom
centres of each (110) plane form a perfect triangular net when z = 1/3 and
c/a = sqrt(6). The only other axial ratio that does so is 3*sqrt(6).
Symbols: n = coordinate normal to the plane, s = in-plane coordinate normal to
the c axis, h = height along c, d = ideal bond length,
eta = relative change of c/a from sqrt(6), delta = z - 1/3.
Neighbours are always found by distance in an explicitly built crystal.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar

steps = np.arange(-4, 5)
CELLS = np.array(np.meshgrid(steps, steps, steps)).reshape(3, -1).T
IS_SI = np.tile([False, True, True, False, True, True], len(CELLS))
ROOT6 = np.sqrt(6.0)
THIRD = 1.0 / 3.0


def crystal(a, c, z):
    """Return n, s, h of all atoms in a block of cells."""
    half = np.array([[0, 0, 0], [0, 0, z], [0, 0, -z]], dtype=float)
    basis = np.vstack([half, half + 0.5])
    pos = (CELLS[:, None, :] + basis).reshape(-1, 3) * np.array([a, a, c])
    return ((pos[:, 0] + pos[:, 1]) / np.sqrt(2),
            (pos[:, 0] - pos[:, 1]) / np.sqrt(2), pos[:, 2])


def neighbours(a, c, z, centre, planar=True):
    """Neighbours of a Mo or Si atom, sorted by distance: dist, n, s, h, is_si."""
    n, s, h = crystal(a, c, z)
    h = h - (z * c if centre == "Si" else 0.0)
    dist = np.sqrt(n**2 + s**2 + h**2)
    keep = dist > 1e-8 * a
    if planar:
        keep &= np.abs(n) < 1e-8 * a
    index = np.flatnonzero(keep)
    index = index[np.argsort(dist[index])]
    return dist[index], n[index], s[index], h[index], IS_SI[index]


def net_variance(ratio, z):
    """Mean relative variance of the six shortest in-plane distances."""
    total = 0.0
    for centre in ("Mo", "Si"):
        dist = neighbours(1.0, ratio, z, centre)[0][:6]
        total += np.var(dist / dist.mean())
    return total / 2


def net_angles(a, c, z, centre):
    """Angles in degrees between successive in-plane bonds."""
    _, _, s, h, _ = neighbours(a, c, z, centre)
    phi = np.sort(np.degrees(np.arctan2(h[:6], s[:6])) % 360)
    return np.diff(np.append(phi, phi[0] + 360))


def four_bonds(a, c, z):
    """In-plane bonds of Si: vertical to Mo, Si, then slanted to Mo, Si."""
    dist, _, s, _, si = [q[:6] for q in neighbours(a, c, z, "Si")]
    vertical = np.abs(s) < 1e-8 * a
    groups = [vertical & ~si, vertical & si, ~vertical & ~si, ~vertical & si]
    assert [int(g.sum()) for g in groups] == [1, 1, 2, 2]
    return np.array([dist[g].mean() for g in groups])


# All atoms lie on planes a/sqrt(2) apart, for any shape of the cell.
n_all = crystal(1.0, 2.1, 0.29)[0] * np.sqrt(2)
assert np.allclose(n_all, np.round(n_all), atol=1e-10)
assert np.all(np.diff(np.unique(np.round(n_all))) == 1)

# Search for every triangular net at z = 1/3, without using the derived ratio.
ratios = np.linspace(1.0, 10.0, 181)
values = np.array([net_variance(r, THIRD) for r in ratios])
roots = []
for i in range(1, len(ratios) - 1):
    if values[i] <= values[i - 1] and values[i] <= values[i + 1]:
        fit = minimize_scalar(net_variance, args=(THIRD,), method="bounded",
                              bounds=(ratios[i - 1], ratios[i + 1]),
                              options={"xatol": 1e-9})
        if fit.fun < 1e-10:
            roots.append(fit.x)
assert len(roots) == 2
assert np.allclose(roots, [ROOT6, 3 * ROOT6], atol=1e-5)

# Free search in both parameters, started away from the answer.
free = minimize(lambda p: net_variance(p[0], p[1]), [2.3, 0.32],
                method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-18, "maxiter": 1000})
assert np.allclose(free.x, [ROOT6, THIRD], atol=1e-5)

# Other values of z never give a triangular net, whatever the axial ratio.
coarse = np.linspace(1.0, 10.0, 46)
best_spread = {}
for percent in range(10, 46):
    z_trial = percent / 100
    scan = [net_variance(r, z_trial) for r in coarse]
    r_best = coarse[int(np.argmin(scan))]
    fit = minimize_scalar(net_variance, args=(z_trial,), method="bounded",
                          bounds=(max(0.9, r_best - 0.2), r_best + 0.2))
    best_spread[percent] = np.sqrt(min(fit.fun, min(scan)))
assert min(best_spread.values()) > 0.005

# Rough MoSi2-like edges and the ideal crystal with the same a (nm).
a_nm, c_rough = 0.32, 0.78
c_ideal = ROOT6 * a_nm
d_ideal = a_nm * np.sqrt(2 / 3)
counts = {}
for centre in ("Mo", "Si"):
    assert np.allclose(net_angles(a_nm, c_ideal, THIRD, centre), 60, atol=1e-8)
    flat = neighbours(a_nm, c_ideal, THIRD, centre)
    full = neighbours(a_nm, c_ideal, THIRD, centre, planar=False)
    assert np.allclose(flat[0][:6], d_ideal) and flat[0][6] > 1.5 * d_ideal
    assert np.allclose(full[0][:10], d_ideal)
    assert np.isclose(full[0][10], a_nm)
    layer = np.round(full[1][:10] * np.sqrt(2) / a_nm).astype(int)
    assert [int((layer == k).sum()) for k in (-1, 0, 1)] == [2, 6, 2]
    counts[centre] = (int((~flat[4][:6]).sum()), int(flat[4][:6].sum()),
                      int((~full[4][:10]).sum()), int(full[4][:10].sum()))
assert counts["Mo"] == (0, 6, 0, 10)
assert counts["Si"] == (3, 3, 5, 5)

# The Mo atoms alone form a larger triangular net.
mo_net = neighbours(a_nm, c_ideal, THIRD, "Mo")
mo_dist = mo_net[0][~mo_net[4]]
assert np.allclose(mo_dist[:6], np.sqrt(2) * a_nm)
assert mo_dist[6] > 1.5 * mo_dist[0]

# Atoms of the next plane project onto midpoints of vertical bonds.
n, s, h = crystal(a_nm, c_ideal, THIRD)
above = np.isclose(n, a_nm / np.sqrt(2))
lateral = np.hypot(s[above], h[above])
closest = np.argsort(lateral)[:2]
assert np.allclose(s[above][closest], 0, atol=1e-10)
assert np.allclose(np.sort(h[above][closest]), [-d_ideal / 2, d_ideal / 2])

# Bond and angle formulas away from the ideal shape.
delta = 0.002
z_off = THIRD + delta
formula = np.array([z_off * c_rough, (1 - 2 * z_off) * c_rough,
                    np.sqrt(a_nm**2 / 2 + ((0.5 - z_off) * c_rough)**2),
                    np.sqrt(a_nm**2 / 2 + ((2 * z_off - 0.5) * c_rough)**2)])
assert np.allclose(four_bonds(a_nm, c_rough, z_off), formula, rtol=1e-10)
angle_rough = 2 * np.degrees(np.arctan(np.sqrt(2) * c_rough / (6 * a_nm)))
angles = np.sort(net_angles(a_nm, c_rough, THIRD, "Mo"))
assert np.allclose(angles[:2], angle_rough)
assert np.allclose(angles[2:], 90 - angle_rough / 2)

# First-order bond changes from finite differences.
eps = 1e-5
d_unit = np.sqrt(2 / 3)
slope_eta = (four_bonds(1, ROOT6 * (1 + eps), THIRD)
             - four_bonds(1, ROOT6 * (1 - eps), THIRD)) / (2 * eps * d_unit)
slope_delta = (four_bonds(1, ROOT6, THIRD + eps)
               - four_bonds(1, ROOT6, THIRD - eps)) / (2 * eps * d_unit)
assert np.allclose(slope_eta, [1, 1, 0.25, 0.25], atol=1e-6)
assert np.allclose(slope_delta, [3, -6, -1.5, 3], atol=1e-6)

# Einstein-model vibration of Si, one Cartesian component.
quantum_eV, mass_u = 0.030, 28.09
omega = quantum_eV * const.e / const.hbar
length2 = const.hbar / (mass_u * const.atomic_mass * omega)
grid_step = 0.04
grid = np.arange(-500, 501) * grid_step
levels, states = eigh_tridiagonal(1 / grid_step**2 + grid**2 / 2,
                                  np.full(len(grid) - 1, -0.5 / grid_step**2))
x2_levels = (states**2 * grid[:, None]**2).sum(axis=0)
vibration = {}
for temperature in (300, 1500):
    beta = quantum_eV * const.e / (const.k * temperature)
    x2 = 0.5 / np.tanh(beta / 2)
    weight = np.exp(-beta * (levels - levels[0]))
    x2_grid = (weight * x2_levels).sum() / weight.sum()
    # The tolerance covers the finite grid spacing.
    assert abs(x2_grid / x2 - 1) < 2e-3
    vibration[temperature] = np.sqrt(length2 * x2) * 1e9

# Rounding range of the rough edges, and anisotropic thermal expansion.
ratio_low = (c_rough - 0.005) / (a_nm + 0.005)
ratio_high = (c_rough + 0.005) / (a_nm - 0.005)
assert ratio_low < ROOT6 < ratio_high
expansion_difference, heating = 1e-6, 1200
eta_heat = expansion_difference * heating
heated = four_bonds(a_nm, c_ideal * (1 + eta_heat), THIRD)
heat_split = (heated[0] - heated[2]) / d_ideal

print(f"axial ratios found at z = 1/3: {roots[0]:.5f} and {roots[1]:.5f}")
print(f"sqrt(6) = {ROOT6:.5f}, 3 sqrt(6) = {3 * ROOT6:.5f}")
print(f"free search: c/a = {free.x[0]:.5f}, z = {free.x[1]:.5f}")
print(f"smallest rms bond spread at z = 0.30, any c/a: "
      f"{100 * best_spread[30]:.2f} %")
print(f"rough input edges: a = {a_nm:.2f} nm, c = {c_rough:.2f} nm")
print(f"rough c/a = {c_rough / a_nm:.4f}, "
      f"eta = {100 * (c_rough / a_nm / ROOT6 - 1):.2f} %")
print(f"c/a range from rounding of edges: {ratio_low:.3f} to {ratio_high:.3f}")
print(f"ideal c for this a = {c_ideal:.4f} nm")
print(f"ideal bond d = {d_ideal:.4f} nm = {10 * d_ideal:.3f} angstrom")
print(f"column separation = plane separation = {a_nm / np.sqrt(2):.4f} nm")
print(f"side of Mo-only triangular net = {mo_dist[0]:.4f} nm")
print(f"next shell / bond length = {a_nm / d_ideal:.4f}")
for centre in ("Mo", "Si"):
    p_mo, p_si, f_mo, f_si = counts[centre]
    print(f"{centre} neighbours: in plane {p_mo} Mo + {p_si} Si; "
          f"in crystal {f_mo} Mo + {f_si} Si")
print("bonds in nm: vertical Mo-Si, vertical Si-Si, slanted Mo-Si, slanted Si-Si")
for label, c_case, z_case in (("ideal", c_ideal, THIRD),
                              ("rough c, z = 1/3", c_rough, THIRD),
                              ("ideal c, delta offset", c_ideal, z_off)):
    bonds = four_bonds(a_nm, c_case, z_case)
    print(f"  {label}: " + ", ".join(f"{b:.4f}" for b in bonds)
          + f"; range / d = {100 * np.ptp(bonds) / d_ideal:.2f} %")
print(f"chosen delta = {delta:.3f}")
print(f"rough-c angles: {angles[0]:.2f} deg (two), {angles[-1]:.2f} deg (four)")
print("slopes for eta: " + ", ".join(f"{v:.3f}" for v in slope_eta))
print("slopes for delta: " + ", ".join(f"{v:.3f}" for v in slope_delta))
print(f"chosen expansion difference = {expansion_difference:.1e} per K, "
      f"heating = {heating} K")
print(f"change of c/a on heating = {100 * eta_heat:.2f} %, "
      f"vertical-slanted split / d = {100 * heat_split:.2f} %")
print(f"Si vibration inputs: quantum = {1000 * quantum_eV:.0f} meV, "
      f"mass = {mass_u:.2f} u")
for temperature, amplitude in vibration.items():
    print(f"Si rms displacement per axis at {temperature} K = "
          f"{amplitude:.4f} nm, relative to d = {100 * amplitude / d_ideal:.1f} %")
print("tests ok")
```

Output:

```
axial ratios found at z = 1/3: 2.44949 and 7.34847
sqrt(6) = 2.44949, 3 sqrt(6) = 7.34847
free search: c/a = 2.44949, z = 0.33333
smallest rms bond spread at z = 0.30, any c/a: 9.11 %
rough input edges: a = 0.32 nm, c = 0.78 nm
rough c/a = 2.4375, eta = -0.49 %
c/a range from rounding of edges: 2.385 to 2.492
ideal c for this a = 0.7838 nm
ideal bond d = 0.2613 nm = 2.613 angstrom
column separation = plane separation = 0.2263 nm
side of Mo-only triangular net = 0.4525 nm
next shell / bond length = 1.2247
Mo neighbours: in plane 0 Mo + 6 Si; in crystal 0 Mo + 10 Si
Si neighbours: in plane 3 Mo + 3 Si; in crystal 5 Mo + 5 Si
bonds in nm: vertical Mo-Si, vertical Si-Si, slanted Mo-Si, slanted Si-Si
  ideal: 0.2613, 0.2613, 0.2613, 0.2613; range / d = 0.00 %
  rough c, z = 1/3: 0.2600, 0.2600, 0.2610, 0.2610; range / d = 0.37 %
  ideal c, delta offset: 0.2628, 0.2581, 0.2605, 0.2629; range / d = 1.81 %
chosen delta = 0.002
rough-c angles: 59.76 deg (two), 60.12 deg (four)
slopes for eta: 1.000, 1.000, 0.250, 0.250
slopes for delta: 3.000, -6.000, -1.500, 3.000
chosen expansion difference = 1.0e-06 per K, heating = 1200 K
change of c/a on heating = 0.12 %, vertical-slanted split / d = 0.09 %
Si vibration inputs: quantum = 30 meV, mass = 28.09 u
Si rms displacement per axis at 300 K = 0.0069 nm, relative to d = 2.6 %
Si rms displacement per axis at 1500 K = 0.0147 nm, relative to d = 5.6 %
tests ok
```
